Threshold of an InP VCSEL with its tunnel junction at a node

Question. A VCSEL for 1550 nm has its active layer centred on an antinode of the standing wave and its absorbing tunnel junction centred on a node. How does the threshold gain respond if
(a) the junction is shifted by 20 nm,
(b) the junction is moved to an antinode,
(c) the junction is made twice as thick,
(d) the active layer is made twice as thick?
Each change is made alone, with layer centres otherwise fixed.

Student: I would start with the junction's absorption. What is the model?

Lecturer: A cavity of uniform index n = √ε∞, with dispersion left out. For InP the compiled value is ε∞ = 9.6 (300 K, Rakita 2019), so n = 3.10. The mirrors sit at field nodes, six half wavelengths apart, which gives L = 6λ/(2n) = 1500 nm. The active layer is at the third antinode from one mirror, and the junction is at the next node.

The remaining parameters are assumed:
active layer thickness L_a = 40 nm
junction thickness d = 30 nm
excess junction absorption α_T = 2000 cm⁻¹
background absorption α_B = 10 cm⁻¹ throughout the cavity
mirror power reflectivities R₁ = 0.999 and R₂ = 0.995

All gain and absorption coefficients refer to power, and g is the material gain of the active layer at threshold.

Student: Then the device looks poor already. The junction absorbs α_T d = 0.00600 per pass, more than the mirror term ½ ln(1/(R₁R₂)) = 0.00301.

Lecturer: That product assumes the junction sees the mean intensity. Take gain and loss to first order, so that the lossless mode supplies the weights. Its two counter-running waves have equal amplitudes. With z measured from an antinode and β = 2πn/λ, the squared field divided by its mean is

I(z) = 1 + cos(2βz).

Averaging over a layer of thickness w centred at z₀ gives

Γ = 1 + cos(2βz₀) sin(βw)/(βw).

Neither the cosine nor sin(x)/x exceeds 1, so Γ is at most 2. For the active layer z₀ = 0. For a junction displaced by s from its node, z₀ = λ/(4n) + s and the cosine changes sign:

Γ_a = 1 + sin(βL_a)/(βL_a)
Γ_T = 1 − S cos(2βs), with S = sin(βd)/(βd).

Student: And the background gets no such factor?

Lecturer: Its factor is 1, because the cavity holds a whole number of periods of I(z). At threshold the round-trip power factor is 1:

R₁R₂ exp[2(Γ_a L_a g − α_B L − Γ_T α_T d)] = 1.

Taking the logarithm,

Γ_a L_a g = Q, where Q = ½ ln(1/(R₁R₂)) + α_B L + Γ_T α_T d.

Dividing by L puts this in the form

Γ_a (L_a/L) g = α_i + ln(1/(R₁R₂))/(2L), with α_i = α_B + Γ_T α_T d/L.

For the starting design, Γ_a = 1.96 and Γ_T = 0.0235. The three parts of Q are 0.00301 from the mirrors, 0.00150 from the background and 1.41 × 10⁻⁴ from the junction. The threshold gain is g = 593 cm⁻¹.

Student: All right, the node rescues it. Now change (a). A shift towards one side raises the loss, so a shift towards the other side should lower it.

Lecturer: What does the intensity do at a node?

Student: It is zero there, so it rises on both sides. Then either direction raises the threshold. But half the shift should still cost half as much.

Lecturer: A minimum has no linear term. Subtract the centred value of Γ_T from the shifted one:

ΔΓ_T = S[1 − cos(2βs)] = 2S sin²(βs).

This is even in s. It is positive here because βd lies between 0 and π, which makes S positive. The relative change of threshold is

Δg/g = 2S α_T d sin²(βs)/Q.

For s = 20 nm, g rises by 15.6 percent. Half that shift costs 3.96 percent. The ratio of the two penalties is 4 cos²(βs/2) = 3.94, close to four and not two.

Student: For change (b), I know the ceiling. Γ is at most 2, so moving the junction to an antinode can at worst double its loss.

Lecturer: Double compared with what?

Student: With the mean intensity. Our starting point is the node, so the junction's loss grows by much more than two.

Lecturer: By the factor (1 + S)/(1 − S) = 84.1. Does the threshold grow by that factor?

Student: It should, if the junction is what we changed.

Lecturer: The mirror and background terms stay as they were, and they make up most of the starting Q. Put the junction at the antinode beyond its present node, so that it stays clear of the active layer. Then Γ_T = 1 + S = 1.98, and the junction term becomes 0.0119. The threshold gain is multiplied by 3.52, to 2090 cm⁻¹.

Student: Change (c) must be simple. Twice the thickness at the same absorption coefficient gives twice the junction loss.

Lecturer: Where does the added material go?

Student: To the outer faces, away from the node, where the field is stronger. So more than twice. How much more?

Lecturer: Expand for small βd:

Γ_T = 1 − sin(βd)/(βd) ≈ (βd)²/6.

The loss contains another factor d, so it grows as d³ to leading order. Doubling d then gives a factor of 8. The full expression gives 7.83. The threshold gain rises by 20.7 percent.

Student: So for this design, doubling the thickness costs more than the 20 nm shift.

Lecturer: Yes, by the two percentages you now have. Try (d).

Student: I have learned my lesson. The added active material lies away from the antinode, where the intensity is lower. Γ_a falls, so the threshold gain rises.

Lecturer: You have the sign of the change in Γ_a. But g is multiplied by the product Γ_a L_a.

Student: And L_a doubles. So g falls, but to more than half its starting value.

Lecturer: Q is unchanged, so

g_new/g = Γ_a(L_a)/[2Γ_a(2L_a)] = 0.532.

Here Γ_a drops from 1.96 to 1.84. The threshold gain falls by 46.8 percent, to 316 cm⁻¹. The product g L_a rises by 6.44 percent, which is the price of the weaker overlap.

Student: Then my answers for the threshold gain are:
(a) junction shifted by 20 nm, either way: up 15.6 percent
(b) junction at an antinode: multiplied by 3.52
(c) junction twice as thick: up 20.7 percent
(d) active layer twice as thick: down 46.8 percent

Lecturer: Those are the responses of this model. The signs of (a) and (b) follow from the junction starting at an intensity minimum. In (c), the added absorber raises the loss, and the minimum makes the junction loss more than double. In (d), the gain in thickness outweighs the loss of overlap.